# Zero-energy edge states of a semi-infinite zigzag graphene sheet: a program that tests the result

```python
"""Zero-energy states of a zigzag graphene edge, nearest-neighbour tight binding.

Result under test: with g = 2 cos(k a/2), a normalizable zero-energy state exists
only for |g| < 1, i.e. 2 pi/3 < |k a| <= pi. Its amplitude on the edge sublattice
in row n is sqrt(1-g^2) (-g)^n, and it vanishes on the other sublattice.
Symbols: a lattice constant (nm), t hopping (eV; matrix element -t), k wavevector
along the edge (1/nm), s second-neighbour matrix element (eV), U on-site repulsion
(eV). Atoms are ordered row by row, A (edge sublattice) before B.
All matrices are built from atomic positions and distances.
"""
import numpy as np
from scipy import constants

a = 0.246
t = 2.7
s = 0.1
U = 2.7
temperature = 300.0
bond = a / np.sqrt(3)
row_step = 1.5 * bond


def neighbour_sum(k, rows, distance, cells=1):
    """Bloch sum over all atom pairs at the given distance; periodic along x only."""
    period = cells * a
    x, y = [], []
    for n in range(rows):
        for m in range(cells):
            x += [((m + n / 2) * a) % period, ((m + (n + 1) / 2) * a) % period]
            y += [-row_step * n, -row_step * n - bond / 2]
    x, y = np.array(x), np.array(y)
    dx = x[None, :] - x[:, None]
    dy = y[None, :] - y[:, None]
    total = np.zeros(dx.shape, dtype=complex)
    for image in (-1, 0, 1):
        shift = dx + image * period
        near = np.abs(np.hypot(shift, dy) - distance) < 1e-6
        total += near * np.exp(1j * k * shift)
    assert np.max(np.abs(total.imag)) < 1e-10
    return total.real


def g_of(k):
    return 2 * np.cos(k * a / 2)


# Zero-energy pole weight on the edge atom, inside and outside the window
eta = 1e-6 * t
pole_table = []
for fraction in (0.3, 0.6, 0.7, 0.75, 0.9, 1.0):
    k = fraction * np.pi / a
    H = -t * neighbour_sum(k, 200, bond)
    source = np.zeros(len(H), dtype=complex)
    source[0] = 1
    green = np.linalg.solve(1j * eta * np.eye(len(H)) - H, source)[0]
    weight = (1j * eta * green).real
    g = g_of(k)
    assert abs(weight - max(0.0, 1 - g**2)) < 1e-5
    pole_table.append((fraction, abs(g), weight))

# Number of zero modes of a real-space sheet with two zigzag edges
mode_counts = {}
for cells in (12, 13):
    levels = np.linalg.eigvalsh(-t * neighbour_sum(0.0, 40, bond, cells))
    found = int(np.sum(np.abs(levels) < 1e-4 * t))
    phases = 2 * np.pi * np.arange(cells) / cells
    phases = np.where(phases > np.pi + 1e-9, phases - 2 * np.pi, phases)
    allowed = int(np.sum(np.abs(phases) > 2 * np.pi / 3 + 1e-9))
    assert found == 2 * allowed
    mode_counts[cells] = found // 2

# Profile of the edge state at the example wavevector
k0 = 0.75 * np.pi / a
g0 = g_of(k0)
rows_wide = 60
nn_wide = neighbour_sum(k0, rows_wide, bond)
levels, vectors = np.linalg.eigh(-t * nn_wide)
pair = vectors[:, np.argsort(np.abs(levels))[:2]]
state = pair @ pair[0]
state /= np.linalg.norm(state)
n = np.arange(rows_wide)
assert np.allclose(state[0::2], np.sqrt(1 - g0**2) * (-g0) ** n, atol=1e-5)
other_weight = np.sum(state[1::2] ** 2)
assert other_weight < 1e-9
slope = np.polyfit(row_step * n[:11], np.log(np.abs(state[0::2][:11])), 1)[0]
xi_numeric = -1 / slope
xi = -row_step / np.log(abs(g0))
assert abs(xi_numeric / xi - 1) < 1e-4
q_small = 1e-3 / a
xi_near_end = -row_step / np.log(g_of(2 * np.pi / (3 * a) + q_small))
assert abs(xi_near_end * q_small - 1) < 1e-3
q0 = k0 - 2 * np.pi / (3 * a)

# Bulk gap at fixed k, inside and outside the window
for k, skipped in ((k0, 2), (0.6 * np.pi / a, 0)):
    sizes = np.sort(np.abs(np.linalg.eigvalsh(-t * neighbour_sum(k, 200, bond))))
    edge = t * abs(1 - abs(g_of(k)))
    assert -1e-9 < sizes[skipped] - edge < 2e-3 * t
gap_edge = t * (1 - abs(g0))

# Share of an edge orbital that lies at zero energy, averaged over k
grid = (np.arange(96) + 0.5) * np.pi / (96 * a)
share = 0.0
for k in grid:
    e, v = np.linalg.eigh(-t * neighbour_sum(k, rows_wide, bond))
    share += np.sum(v[0, np.abs(e) < 0.02 * t] ** 2) / len(grid)
share_formula = np.sqrt(3) / np.pi - 1 / 3
assert abs(share - share_formula) < 2e-3

# Coupling of the two edges of a ribbon
rows = 20
width = (1.5 * rows - 1) * bond
ribbon_level = np.min(np.abs(np.linalg.eigvalsh(-t * neighbour_sum(k0, rows, bond))))
ribbon_formula = t * abs(g0) ** rows * (1 - g0**2)
assert abs(ribbon_level / ribbon_formula - 1) < 5e-3

# Second-neighbour hopping: operator identity, Dirac level, first-order shift
nnn_wide = neighbour_sum(k0, rows_wide, a)
coordination = np.full(2 * rows_wide, 3.0)
coordination[[0, -1]] = 2.0
assert np.allclose(nnn_wide, nn_wide @ nn_wide - np.diag(coordination), atol=1e-10)
angles = np.arange(6) * np.pi / 3
dirac_sum = np.sum(np.cos(4 * np.pi / 3 * np.cos(angles)))
assert abs(dirac_sum + 3) < 1e-12


def shift_from_dirac(strength):
    matrix = -t * nn_wide + strength * (nnn_wide - dirac_sum * np.eye(len(nn_wide)))
    e = np.linalg.eigvalsh(matrix)
    return np.mean(e[np.argsort(np.abs(e))[:2]])


small = 1e-4
assert abs(shift_from_dirac(small) / (small * (1 - g0**2)) - 1) < 1e-3
shift_full = shift_from_dirac(s)

# Mean-field Hubbard ribbon at half filling, opposite polarization on the two edges
mf_grid = (np.arange(40) + 0.5) * np.pi / (40 * a)
bands = np.array([-t * neighbour_sum(k, rows, bond) for k in mf_grid])


def fill(other_spin_density):
    e, v = np.linalg.eigh(bands + np.diag(U * (other_spin_density - 0.5)))
    density = np.mean(np.sum(v[:, :, :rows] ** 2, axis=2), axis=0)
    energy = np.mean(np.sum(e[:, :rows], axis=1))
    return density, energy, np.min(e[:, rows]) - np.max(e[:, rows - 1])


stagger = np.tile([0.1, -0.1], rows)
up, down = 0.5 + stagger, 0.5 - stagger
change = 1.0
for iteration in range(400):
    new_up, energy_up, gap_up = fill(down)
    new_down, energy_down, gap_down = fill(up)
    change = max(np.max(np.abs(new_up - up)), np.max(np.abs(new_down - down)))
    up, down = new_up, new_down
    if change < 1e-7:
        break
assert change < 1e-7
assert min(gap_up, gap_down) > 0
energy_polarized = energy_up + energy_down - U * np.sum(up * down)
half = np.full(2 * rows, 0.5)
energy_plain = 2 * fill(half)[1] - U * np.sum(half * half)
assert energy_polarized < energy_plain
edge_moment = up[0] - down[0]
mf_levels = np.linalg.eigvalsh(
    -t * neighbour_sum(k0, rows, bond) + np.diag(U * (down - 0.5)))
mf_split = mf_levels[rows] - mf_levels[rows - 1]

thermal = constants.k * temperature / constants.e
line_density = 1 / (3 * a)
sheet_density = 2 * line_density / width * 1e14

print(f"lattice constant a = {a:.3f} nm, bond = {bond:.4f} nm")
print(f"row spacing = {row_step:.4f} nm, hopping t = {t:.2f} eV")
print(f"window start 2pi/(3a) = {2 * np.pi / (3 * a):.3f} 1/nm")
print(f"window end pi/a = {np.pi / a:.3f} 1/nm")
print("edge-atom zero-energy weight from the Green function:")
for fraction, g, weight in pole_table:
    print(f"  ka/pi = {fraction:.2f}  |g| = {g:.4f}  weight = {abs(weight):.4f}")
for cells, count in mode_counts.items():
    print(f"zero modes per edge and spin, {cells} edge cells: {count}")
print(f"example k = {k0:.3f} 1/nm (ka/pi = {k0 * a / np.pi:.2f}), g = {g0:.4f}")
for row in range(5):
    print(f"  probability on A atom of row {row}: {state[2 * row] ** 2:.4f}")
print(f"total probability on B atoms below 1e-9: {other_weight < 1e-9}")
print(f"decay length: formula {xi:.4f} nm, from profile {xi_numeric:.4f} nm")
print(f"distance from window start q = {q0:.3f} 1/nm, 1/q = {1 / q0:.3f} nm")
print(f"bulk band edges at this k: +/- {gap_edge:.3f} eV")
print(f"zero-energy share of edge orbital: numeric {share:.4f}")
print(f"zero-energy share of edge orbital: formula {share_formula:.4f}")
print(f"edge states per length and spin = {line_density:.3f} 1/nm")
print(f"ribbon: {rows} rows, width = {width:.2f} nm")
print(f"ribbon level at k: numeric +/- {1e3 * ribbon_level:.3f} meV")
print(f"ribbon level at k: formula +/- {1e3 * ribbon_formula:.3f} meV")
print(f"ribbon splitting at k = {2e3 * ribbon_level:.2f} meV")
print(f"thermal energy at {temperature:.0f} K = {1e3 * thermal:.2f} meV")
print(f"charge to fill both edges, as sheet density = {sheet_density:.2e} 1/cm2")
print(f"second-neighbour element s = {s:.2f} eV")
print(f"shift from Dirac level, first order = {1e3 * s * (1 - g0**2):.1f} meV")
print(f"shift from Dirac level, full diagonalization = {1e3 * shift_full:.1f} meV")
print(f"on-site repulsion U = {U:.2f} eV (mean field)")
print(f"mean-field edge moment (n_up - n_down) = {edge_moment:.3f}")
print(f"mean-field splitting at k = {mf_split:.3f} eV")
print(f"mean-field ribbon gap on k grid = {min(gap_up, gap_down):.3f} eV")
print(f"energy gain per ribbon cell = {1e3 * (energy_plain - energy_polarized):.1f} meV")
print("finished without a failed check")
```

Printed output:

```
lattice constant a = 0.246 nm, bond = 0.1420 nm
row spacing = 0.2130 nm, hopping t = 2.70 eV
window start 2pi/(3a) = 8.514 1/nm
window end pi/a = 12.771 1/nm
edge-atom zero-energy weight from the Green function:
  ka/pi = 0.30  |g| = 1.7820  weight = 0.0000
  ka/pi = 0.60  |g| = 1.1756  weight = 0.0000
  ka/pi = 0.70  |g| = 0.9080  weight = 0.1756
  ka/pi = 0.75  |g| = 0.7654  weight = 0.4142
  ka/pi = 0.90  |g| = 0.3129  weight = 0.9021
  ka/pi = 1.00  |g| = 0.0000  weight = 1.0000
zero modes per edge and spin, 12 edge cells: 3
zero modes per edge and spin, 13 edge cells: 4
example k = 9.578 1/nm (ka/pi = 0.75), g = 0.7654
  probability on A atom of row 0: 0.4142
  probability on A atom of row 1: 0.2426
  probability on A atom of row 2: 0.1421
  probability on A atom of row 3: 0.0833
  probability on A atom of row 4: 0.0488
total probability on B atoms below 1e-9: True
decay length: formula 0.7967 nm, from profile 0.7967 nm
distance from window start q = 1.064 1/nm, 1/q = 0.940 nm
bulk band edges at this k: +/- 0.634 eV
zero-energy share of edge orbital: numeric 0.2182
zero-energy share of edge orbital: formula 0.2180
edge states per length and spin = 1.355 1/nm
ribbon: 20 rows, width = 4.12 nm
ribbon level at k: numeric +/- 5.322 meV
ribbon level at k: formula +/- 5.321 meV
ribbon splitting at k = 10.64 meV
thermal energy at 300 K = 25.85 meV
charge to fill both edges, as sheet density = 6.58e+13 1/cm2
second-neighbour element s = 0.10 eV
shift from Dirac level, first order = 41.4 meV
shift from Dirac level, full diagonalization = 41.4 meV
on-site repulsion U = 2.70 eV (mean field)
mean-field edge moment (n_up - n_down) = 0.275
mean-field splitting at k = 0.358 eV
mean-field ribbon gap on k grid = 0.240 eV
energy gain per ribbon cell = 82.6 meV
finished without a failed check
```
